# Exact adsorption isotherm and pair correlations of a one-dimensional lattice gas: a numerical check

```python
"""Exact adsorption isotherm and correlations of a one-dimensional lattice gas.

Result under test, for an infinite row in equilibrium with a gas:
    theta = (1 + (z*y - 1)/R)/2,   R = sqrt((1 - z*y)**2 + 4*z)
    <n_0 n_r> - theta**2 = theta*(1 - theta)*kappa**r
Symbols: n_i = 0 or 1 is the occupation of site i; w is the energy of an
occupied neighbouring pair (positive = repulsion); b = w/(k T); y = exp(-b);
z is the activity (pressure over the half-filling pressure of an isolated
site); theta is the coverage; kappa is the ratio of the smaller to the larger
transfer-matrix eigenvalue. Uniform mean field: z = theta/(1-theta)*exp(2*b*theta).
"""
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq, minimize_scalar


def exact_row(b, z):
    """Derived formulas: coverage, kappa, larger and smaller eigenvalue."""
    x = z * np.exp(-b)
    root = np.sqrt((1 - x)**2 + 4 * z)
    large, small = (1 + x + root) / 2, (1 + x - root) / 2
    return (1 + (x - 1) / root) / 2, small / large, large, small


def s_factor(b, theta):
    return np.sqrt(1 - 4 * (1 - np.exp(-b)) * theta * (1 - theta))


def exact_activity(b, theta):
    s = s_factor(b, theta)
    return np.exp(b) * (s - 1 + 2 * theta) / (s + 1 - 2 * theta)


def mean_field_log_activity(b, theta):
    return np.log(theta / (1 - theta)) + 2 * b * theta


def mean_field_potential(b, z, theta):
    """Variational grand potential per site divided by k T."""
    return (theta * np.log(theta) + (1 - theta) * np.log(1 - theta)
            + b * theta**2 - theta * np.log(z))


# All states of a small ring, used for averages straight from the definition
RING = 18
codes = np.arange(2**RING)
occupation = ((codes[:, None] >> np.arange(RING)) & 1).astype(np.int8)
particles = occupation.sum(axis=1).astype(float)
bonds = (occupation * np.roll(occupation, -1, axis=1)).sum(axis=1).astype(float)


def enumerate_ring(b, z):
    weight = np.exp(-b * bonds + np.log(z) * particles)
    partition = weight.sum()
    prob = weight / partition
    mean = prob @ particles
    variance = prob @ (particles - mean)**2
    pairs = [prob @ (occupation[:, 0] * occupation[:, r]) for r in range(1, 7)]
    triple = prob @ (occupation[:, 0] * occupation[:, 1] * occupation[:, 2])
    return partition, mean / RING, variance / RING, pairs, triple


# Model parameters of the worked example
temperature = 500.0
w_rep, w_att = 0.08, -0.10
z_rep = 3.0
kT = boltzmann * temperature / charge
b_rep, b_att = w_rep / kT, w_att / kT
z_att = np.exp(b_att)

# Enumeration against the finite-ring and infinite-row formulas
for b, z in [(b_rep, z_rep), (b_att, z_att), (b_att, 0.05), (0.7, 0.4)]:
    theta, kappa, large, small = exact_row(b, z)
    partition, cover, fluctuation, pairs, triple = enumerate_ring(b, z)
    kn = kappa**RING
    assert abs(partition / (large**RING + small**RING) - 1) < 1e-10
    assert abs(cover - (theta + (1 - theta) * kn) / (1 + kn)) < 1e-10
    for r, pair in enumerate(pairs, start=1):
        ring_pair = (theta**2 + (1 - theta)**2 * kn + theta * (1 - theta)
                     * (kappa**r + kappa**(RING - r))) / (1 + kn)
        assert abs(pair - ring_pair) < 1e-10
    # The remaining differences decay exponentially with ring size
    p11 = theta**2 + theta * (1 - theta) * kappa
    p10 = theta * (1 - theta) * (1 - kappa)
    edge = 3 * abs(kappa)**(RING - 3) + 1e-10
    assert abs(triple - p11**2 / theta) < edge
    s = s_factor(b, theta)
    assert abs(fluctuation - theta * (1 - theta) * s) < 3 * RING * abs(kn) + 1e-10
    assert abs(exact_activity(b, theta) / z - 1) < 1e-10
    assert abs(kappa - (s - 1) / (s + 1)) < 1e-10
    assert abs(p11 * (1 - theta - p10) / p10**2 - np.exp(-b)) < 1e-10
    # Variational bound, minimised on both sides of half coverage
    lowest = min(minimize_scalar(lambda t: mean_field_potential(b, z, t),
                                 bounds=lim, method="bounded").fun
                 for lim in [(1e-8, 0.5), (0.5, 1 - 1e-8)])
    assert -np.log(large) < lowest

# Onset of the two-step isotherm, from enumerated particle fluctuations
for shift in (-0.1, 0.1):
    b = np.log(3) + shift
    centre = enumerate_ring(b, np.exp(b))[2]
    aside = enumerate_ring(b, np.exp(b + 0.3))[2]
    assert (aside > centre) == (shift > 0)

# Steepest points of the exact and mean-field isotherms, by differentiation
log_z = np.linspace(-6, 10, 32001)
theta_curve = exact_row(b_rep, np.exp(log_z))[0]
slope_curve = np.gradient(theta_curve, log_z)
lower_half = theta_curve < 0.5
steep_numeric = theta_curve[lower_half][np.argmax(slope_curve[lower_half])]
steep_low = 0.5 - np.sqrt(0.25 - 1 / (6 * (1 - np.exp(-b_rep))))
assert abs(steep_numeric - steep_low) < 1e-3
theta_grid = np.linspace(0.01, 0.99, 981)
slope_mf = 1 / np.gradient(mean_field_log_activity(b_rep, theta_grid), theta_grid)
assert abs(theta_grid[np.argmax(slope_mf)] - 0.5) < 2e-3
slope_mf_half = 1 / (4 + 2 * b_rep)
assert abs(slope_mf.max() - slope_mf_half) < 1e-5

# Weak-coupling difference between exact and mean-field isotherms
t, c = sp.symbols("t c", positive=True)
s_sym = sp.sqrt(1 - 4 * (1 - sp.exp(-c)) * t * (1 - t))
log_exact = c + sp.log((s_sym - 1 + 2 * t) / (s_sym + 1 - 2 * t))
first = sp.diff(log_exact, c).subs(c, 0)
second = sp.diff(log_exact, c, 2).subs(c, 0)
assert sp.simplify(first - 2 * t) == 0
assert sp.simplify(second / 2 + t * (1 - t) * (1 - 2 * t)) == 0

# The uniform solution is the lowest two-sublattice solution for this repulsion
grid = np.linspace(0.002, 0.998, 499)
mixing = grid * np.log(grid) + (1 - grid) * np.log(1 - grid)
for z in (z_rep, np.exp(b_rep)):
    single = (mixing - grid * np.log(z)) / 2
    surface = single[:, None] + single[None, :] + b_rep * np.outer(grid, grid)
    i, j = np.unravel_index(np.argmin(surface), surface.shape)
    assert abs(grid[i] - grid[j]) < 0.003

# Number of mean-field coverages at the symmetric activity
even_grid = np.linspace(0.001, 0.999, 2000)


def count_roots(b):
    values = mean_field_log_activity(b, even_grid) - b
    return int(np.sum(values[1:] * values[:-1] < 0))


assert count_roots(-1.9) == 1 and count_roots(-2.1) == 3
roots_att = count_roots(b_att)
assert roots_att == 3
mf_equation = lambda x: mean_field_log_activity(b_att, x) - b_att
mf_low = brentq(mf_equation, 1e-9, 0.49)
mf_high = brentq(mf_equation, 0.51, 1 - 1e-9)
assert mean_field_potential(b_att, z_att, mf_low) < mean_field_potential(b_att, z_att, 0.5)
assert abs(mean_field_potential(b_att, z_att, mf_low)
           - mean_field_potential(b_att, z_att, mf_high)) < 1e-10
spinodal_low = 0.5 - 0.5 * np.sqrt(1 + 2 / b_att)
mf_log_curve = mean_field_log_activity(b_att, even_grid)
left = even_grid < 0.5
assert abs(even_grid[left][np.argmax(mf_log_curve[left])] - spinodal_low) < 1e-3

# Heat-bath Monte Carlo: update all even sites, then all odd sites
rng = np.random.default_rng(12345)
SITES, SWEEPS, WARMUP, BLOCKS = 4000, 6000, 500, 20
fill = z_rep * np.exp(-b_rep * np.arange(3))
fill = fill / (1 + fill)
even = np.zeros(SITES // 2, dtype=int)
odd = np.zeros(SITES // 2, dtype=int)
samples = np.empty((SWEEPS, 3))
for sweep in range(-WARMUP, SWEEPS):
    even = (rng.random(SITES // 2) < fill[odd + np.roll(odd, 1)]).astype(int)
    odd = (rng.random(SITES // 2) < fill[even + np.roll(even, -1)]).astype(int)
    if sweep >= 0:
        samples[sweep] = (even.sum() + odd.sum(),
                          even @ (odd + np.roll(odd, 1)),
                          even @ np.roll(even, 1) + odd @ np.roll(odd, 1))
samples /= SITES
block_means = samples.reshape(BLOCKS, -1, 3).mean(axis=1)
mc = block_means.mean(axis=0)
mc_error = block_means.std(axis=0, ddof=1) / np.sqrt(BLOCKS)

theta, kappa, large, small = exact_row(b_rep, z_rep)
p11 = theta**2 + theta * (1 - theta) * kappa
p_second = theta**2 + theta * (1 - theta) * kappa**2
theta_mf = brentq(lambda x: mean_field_log_activity(b_rep, x) - np.log(z_rep),
                  1e-9, 1 - 1e-9)
assert np.all(mc_error < 5e-4)
assert np.all(abs(mc - np.array([theta, p11, p_second])) < 5 * mc_error)
assert abs(theta_mf - mc[0]) > 20 * mc_error[0]
assert abs(mc[0]**2 - mc[1]) > 20 * mc_error[1]

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.6f} eV")
print("REPULSIVE ROW")
print(f"Pair energy w: {w_rep:.2f} eV")
print(f"b = w/kT: {b_rep:.5f} (dimensionless)")
print(f"y = exp(-b): {np.exp(-b_rep):.5f} (dimensionless)")
print(f"Activity z: {z_rep:.1f} (dimensionless)")
print(f"Product z*y: {z_rep*np.exp(-b_rep):.5f} (dimensionless)")
print(f"Root R: {large-small:.5f} (dimensionless)")
print(f"Larger eigenvalue: {large:.5f} (dimensionless)")
print(f"Smaller eigenvalue: {small:.5f} (dimensionless)")
print(f"Eigenvalue ratio kappa: {kappa:.5f} (dimensionless)")
print(f"Correlation length: {-1/np.log(abs(kappa)):.4f} lattice spacings")
print(f"Exact coverage: {theta:.5f} (fraction)")
print(f"Mean-field coverage: {theta_mf:.5f} (fraction)")
print(f"Langmuir coverage, w = 0: {z_rep/(1+z_rep):.5f} (fraction)")
print(f"Monte Carlo ring: {SITES} sites, {SWEEPS} measured sweeps")
print(f"Monte Carlo warm-up: {WARMUP} sweeps; error blocks: {BLOCKS}")
print(f"Monte Carlo coverage: {mc[0]:.5f} +/- {mc_error[0]:.5f} (fraction)")
print(f"Exact adjacent-pair probability P11: {p11:.5f}")
print(f"Monte Carlo P11: {mc[1]:.5f} +/- {mc_error[1]:.5f}")
print(f"Exact coverage squared: {theta**2:.5f}")
print(f"Mean-field coverage squared: {theta_mf**2:.5f}")
print(f"P11 / exact coverage squared: {p11/theta**2:.4f}")
print(f"P11 / mean-field coverage squared: {p11/theta_mf**2:.4f}")
print(f"Exact second-neighbour pair probability: {p_second:.5f}")
print(f"Monte Carlo second-neighbour pair: {mc[2]:.5f} +/- {mc_error[2]:.5f}")
for r in range(1, 5):
    print(f"Correlation C({r}): {theta*(1-theta)*kappa**r:+.5f} (dimensionless)")
print("Isotherm: coverage | exact z | mean-field z (dimensionless)")
for cover in (0.10, 0.25, 0.50, 0.75, 0.90):
    print(f"  {cover:.2f} | {exact_activity(b_rep, cover):.4f} | "
          f"{np.exp(mean_field_log_activity(b_rep, cover)):.4f}")
print(f"Two-step threshold ln 3: {np.log(3):.5f} (dimensionless)")
print(f"Steepest exact coverages: {steep_low:.4f} and {1-steep_low:.4f}")
print(f"Exact slope at steepest points: "
      f"{steep_low*(1-steep_low)*s_factor(b_rep, steep_low):.5f} per unit ln z")
print(f"Exact slope at half coverage: {s_factor(b_rep, 0.5)/4:.5f} per unit ln z")
print(f"Mean-field slope at half coverage: {slope_mf_half:.5f} per unit ln z")

theta_a, kappa_a, _, _ = exact_row(b_att, z_att)
p10_a = theta_a * (1 - theta_a) * (1 - kappa_a)
print("ATTRACTIVE ROW")
print(f"Pair energy w: {w_att:.2f} eV")
print(f"b = w/kT: {b_att:.5f} (dimensionless)")
print(f"Activity z = exp(b): {z_att:.5f} (dimensionless)")
print(f"Exact coverage: {theta_a:.5f} (fraction)")
print(f"Eigenvalue ratio kappa: {kappa_a:.5f} (dimensionless)")
print(f"Correlation length: {-1/np.log(kappa_a):.4f} lattice spacings")
print(f"Adjacent-pair probability P11: {theta_a-p10_a:.5f}")
print(f"Mean occupied run: {theta_a/p10_a:.4f} sites")
print(f"Mean run without correlations: {1/(1-theta_a):.4f} sites")
print(f"Number of mean-field solutions: {roots_att}")
print(f"Mean-field coexisting coverages: {mf_low:.5f} and {mf_high:.5f}")
print(f"Mean-field loop limits: {spinodal_low:.5f} and {1-spinodal_low:.5f}")
print("success")
```

Running it gives:

```
Temperature: 500 K
Thermal energy kT: 0.043087 eV
REPULSIVE ROW
Pair energy w: 0.08 eV
b = w/kT: 1.85672 (dimensionless)
y = exp(-b): 0.15618 (dimensionless)
Activity z: 3.0 (dimensionless)
Product z*y: 0.46855 (dimensionless)
Root R: 3.50463 (dimensionless)
Larger eigenvalue: 2.48659 (dimensionless)
Smaller eigenvalue: -1.01804 (dimensionless)
Eigenvalue ratio kappa: -0.40941 (dimensionless)
Correlation length: 1.1198 lattice spacings
Exact coverage: 0.42418 (fraction)
Mean-field coverage: 0.40237 (fraction)
Langmuir coverage, w = 0: 0.75000 (fraction)
Monte Carlo ring: 4000 sites, 6000 measured sweeps
Monte Carlo warm-up: 500 sweeps; error blocks: 20
Monte Carlo coverage: 0.42406 +/- 0.00005 (fraction)
Exact adjacent-pair probability P11: 0.07993
Monte Carlo P11: 0.07985 +/- 0.00005
Exact coverage squared: 0.17993
Mean-field coverage squared: 0.16190
P11 / exact coverage squared: 0.4442
P11 / mean-field coverage squared: 0.4937
Exact second-neighbour pair probability: 0.22087
Monte Carlo second-neighbour pair: 0.22080 +/- 0.00008
Correlation C(1): -0.10000 (dimensionless)
Correlation C(2): +0.04094 (dimensionless)
Correlation C(3): -0.01676 (dimensionless)
Correlation C(4): +0.00686 (dimensionless)
Isotherm: coverage | exact z | mean-field z (dimensionless)
  0.10 | 0.1348 | 0.1611
  0.25 | 0.6132 | 0.8435
  0.50 | 6.4027 | 6.4027
  0.75 | 66.8520 | 48.6036
  0.90 | 304.1894 | 254.5064
Two-step threshold ln 3: 1.09861 (dimensionless)
Steepest exact coverages: 0.2709 and 0.7291
Exact slope at steepest points: 0.11404 per unit ln z
Exact slope at half coverage: 0.09880 per unit ln z
Mean-field slope at half coverage: 0.12964 per unit ln z
ATTRACTIVE ROW
Pair energy w: -0.10 eV
b = w/kT: -2.32090 (dimensionless)
Activity z = exp(b): 0.09818 (dimensionless)
Exact coverage: 0.50000 (fraction)
Eigenvalue ratio kappa: 0.52283 (dimensionless)
Correlation length: 1.5420 lattice spacings
Adjacent-pair probability P11: 0.38071
Mean occupied run: 4.1914 sites
Mean run without correlations: 2.0000 sites
Number of mean-field solutions: 3
Mean-field coexisting coverages: 0.19622 and 0.80378
Mean-field loop limits: 0.31408 and 0.68592
success
```
